# Electrophoretic Mobility of a Sphere from Two Linear Radial Problems: a numerical check

```python
"""
Electrophoretic mobility of a charged sphere at arbitrary zeta potential.

Result under test: with y = e psi/kT, x = r/a, the force-free combination of
two linear radial problems (sphere moved without field; sphere held in a field)
gives the reduced mobility M = mu eta e/(eps kT), which tends to Henry's law
at low zeta potential.
Symbols: ka = radius / Debye length; z = ion valences; w = share of each ion in
sum n z^2; p = eps (kT)^2/(eta e^2 D) = reduced ion drag; H = flow function;
W = x^2 L H (vorticity function); Phi = ion potential functions;
L = d2/dx2 + (2/x) d/dx - 2/x^2.
Far away H = C1 x + C2 + C3/x^2, with C2 = -W/2 proportional to the force.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import minimize_scalar
from scipy.special import expn


def radial_grid(ka, nodes, debye_lengths=25.0, stretch=5.0):
    """Chebyshev points, crowded at the surface, and the d/dx matrix."""
    j = np.arange(nodes + 1)
    tau = -np.cos(np.pi * j / nodes)
    c = np.where((j == 0) | (j == nodes), 2.0, 1.0) * (-1.0) ** j
    diff = tau[:, None] - tau[None, :] + np.eye(nodes + 1)
    d = np.outer(c, 1 / c) / diff
    d -= np.diag(d.sum(axis=1))
    t = (tau + 1) / 2
    scale = debye_lengths / ka / np.expm1(stretch)
    x = 1 + scale * np.expm1(stretch * t)
    dx_dt = scale * stretch * np.exp(stretch * t)
    return x, 2 * d / dx_dt[:, None]


def equilibrium(y0, ka, z, w, x, d1, d2):
    """Newton solution of the spherical Poisson-Boltzmann equation."""
    gamma = np.tanh(y0 / 4) * np.exp(-ka * (x - 1))
    y = 2 * np.log((1 + gamma) / (1 - gamma))
    lap = d2 + (2 / x)[:, None] * d1
    for _ in range(60):
        boltz = np.exp(-np.outer(z, y))
        res = lap @ y + ka**2 * (w / z) @ boltz
        jac = lap - np.diag(ka**2 * (w @ boltz))
        res[0] = y[0] - y0
        jac[0] = 0
        jac[0, 0] = 1
        decay = ka + 1 / x[-1]
        res[-1] = d1[-1] @ y + decay * y[-1]
        jac[-1] = d1[-1]
        jac[-1, -1] += decay
        step = np.linalg.solve(jac, -res)
        y = y + step
        if np.max(np.abs(step)) < 1e-8:
            return y
    raise AssertionError("Poisson-Boltzmann iteration did not converge")


def solve_sphere(y0, ka, z, w, p, nodes=90, stern=None):
    """Solve both linear problems; stern = reduced Stern-layer conduction."""
    stern = np.zeros(len(z)) if stern is None else stern
    x, d1 = radial_grid(ka, nodes)
    d2 = d1 @ d1
    y = equilibrium(y0, ka, z, w, x, d1, d2)
    dy = d1 @ y
    boltz = np.exp(-np.outer(z, y))
    m = len(x)
    outer = x[-1]
    op_l = d2 + np.diag(2 / x) @ d1 - np.diag(2 / x**2)
    blocks = [slice(k * m, (k + 1) * m) for k in range(2 + len(z))]
    bh, bw = blocks[0], blocks[1]
    a = np.zeros((m * len(blocks),) * 2)
    rhs = np.zeros((m * len(blocks), 2))
    a[bh, bh] = op_l
    a[bh, bw] = -np.diag(1 / x**2)
    a[bw, bw] = d2 - np.diag(2 / x) @ d1
    for i, bp in enumerate(blocks[2:]):
        a[bw, bp] = np.diag(ka**2 * x * dy * w[i] * boltz[i])
        a[bp, bp] = op_l - np.diag(z[i] * dy) @ d1
        a[bp, bh] = np.diag(2 * p[i] * dy / x)
    # surface: H = 0 and H' = 0; far: known power-law forms
    for row in (0, m - 1, m, 2 * m - 1):
        a[row] = 0
    a[0, 0] = 1
    a[m, bh] = d1[0]
    a[m - 1, bh] = d1[-1]
    a[m - 1, m - 1] += 2 / outer
    a[m - 1, 2 * m - 1] += 1 / outer
    rhs[m - 1, 0] = 1.5
    a[2 * m - 1, bw] = d1[-1]
    for i, bp in enumerate(blocks[2:]):
        first, last = bp.start, bp.stop - 1
        a[first] = 0
        a[last] = 0
        a[first, bp] = d1[0]
        a[first, first] -= 2 * stern[i]
        a[last, bp] = d1[-1]
        a[last, last] += 2 / outer
        rhs[last, 1] = 3.0
    sol = np.linalg.solve(a, rhs)
    c2_motion, c2_field = -sol[2 * m - 1] / 2
    mobility = -c2_field / c2_motion
    total = mobility * sol[:, 0] + sol[:, 1]
    phi = np.array([total[bp] for bp in blocks[2:]])
    dipole = np.array([sol[bp.stop - 1, 0] for bp in blocks[2:]]) * outer**2

    def mobility_integral(ion_phi):
        g = -ka**2 * dy / x * np.sum(w[:, None] * boltz * ion_phi, axis=0)
        f = (1 - 3 * x**2 + 2 * x**3) * g / 9
        primitive = d1.copy()
        primitive[0] = 0
        primitive[0, 0] = 1
        f[0] = 0
        return np.linalg.solve(primitive, f)[-1]

    undistorted = np.tile(x + 0.5 / x**2, (len(z), 1))
    return SimpleNamespace(
        M=mobility, M_integral=mobility_integral(phi),
        M_undistorted=mobility_integral(undistorted),
        c2_motion=c2_motion, c2_field=c2_field,
        c2_reciprocal=-0.5 * ka**2 * np.sum(w * dipole / p),
        surface_slope=dy[0])


def henry(ka):
    return 1 - np.exp(ka) * (5 * expn(7, ka) - 2 * expn(5, ka))


def electrolyte(ions, radius, temp, eps_r, eta, drag_scale=1.0):
    """ions: (valence, concentration in mM, diffusivity in cm2/s)."""
    z, conc, diff = np.array(ions, dtype=float).T
    assert abs(np.sum(z * conc)) < 1e-12
    n = conc * const.N_A
    eps = eps_r * const.epsilon_0
    kt = const.k * temp
    strength = np.sum(n * z**2)
    kappa = np.sqrt(strength * const.e**2 / (eps * kt))
    p = eps * kt**2 / (eta * const.e**2 * diff * 1e-4 * drag_scale)
    unit = eps * kt / (eta * const.e) * 1e4 / 1e-4
    return SimpleNamespace(ka=kappa * radius, kappa=kappa, z=z, n=n, eps=eps,
                           w=n * z**2 / strength, p=p, unit=unit,
                           volt=kt / const.e)


def run(zeta_mv, salt, **options):
    return solve_sphere(zeta_mv * 1e-3 / salt.volt, salt.ka, salt.z, salt.w,
                        salt.p, **options)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---- symbolic test of the reduction from vector equations to radial ones
r, th, zz, lam = sp.symbols("r theta z lambda", positive=True)
h, ys, ph, dps = [sp.Function(s)(r) for s in ("h", "y", "phi", "s")]


def grad(f):
    return sp.diff(f, r), sp.diff(f, th) / r


def div(vr, vt):
    return (sp.diff(r**2 * vr, r) / r**2
            + sp.diff(sp.sin(th) * vt, th) / (r * sp.sin(th)))


def curl_plane(vr, vt):
    return (sp.diff(r * vt, r) - sp.diff(vr, th)) / r


def curl_azimuth(v):
    return (sp.diff(sp.sin(th) * v, th) / (r * sp.sin(th)),
            -sp.diff(r * v, r) / r)


def radial_l(f):
    return sp.diff(f, r, 2) + 2 * sp.diff(f, r) / r - 2 * f / r**2


ur = -2 * h / r * sp.cos(th)
ut = sp.diff(r * h, r) / r * sp.sin(th)
dens = sp.exp(-zz * ys)
dmu = -zz * ph * sp.cos(th)
gmu = grad(dmu)
assert sp.simplify(div(ur, ut)) == 0
vort = curl_plane(ur, ut)
viscous = -curl_plane(*curl_azimuth(vort))
assert sp.simplify(viscous - radial_l(radial_l(h)) * sp.sin(th)) == 0
force_curl = curl_plane(dens * gmu[0], dens * gmu[1])
assert sp.simplify(force_curl + zz**2 * sp.diff(ys, r) * dens * ph / r
                   * sp.sin(th)) == 0
flux = [dens * u - dens / lam * g for u, g in zip((ur, ut), gmu)]
ion_eq = radial_l(ph) - sp.diff(ys, r) * (zz * sp.diff(ph, r) - 2 * lam * h / r)
assert sp.simplify(div(*flux) - dens * zz / lam * sp.cos(th) * ion_eq) == 0
# electric plus osmotic force = -n grad(delta mu): perturbed potential drops out
dpsi = dps * sp.cos(th)
dn = dens * (dmu - zz * dpsi)
for k in range(2):
    left = (zz * dens * grad(dpsi)[k] + zz * dn * grad(ys)[k] + grad(dn)[k])
    assert sp.simplify(left - dens * gmu[k]) == 0

# ---- worked example: silica abrasive in dilute salt, rough typical values
radius, temp, eps_r, eta = 50e-9, 298.15, 78.5, 0.89e-3
zeta = -70.0
d_k, d_no3, d_co = 2.0e-5, 1.9e-5, 0.7e-5
salt = electrolyte([(1, 1.0, d_k), (-1, 1.0, d_no3)], radius, temp, eps_r, eta)
y0 = zeta * 1e-3 / salt.volt
main = run(zeta, salt)

# ---- Henry's function against its defining integral, and the solver against it
henry_rows = []
for ka in (0.1, 1.0, 10.0, 100.0):
    def integrand(s, ka=ka):
        x = 1 + s / ka
        slope = -np.exp(-s) * (ka / x + 1 / x**2)
        return ((1 - 3 * x**2 + 2 * x**3) * (-ka**2) * slope / x
                * (x + 0.5 / x**2) / 9 / ka)
    direct = quad(integrand, 0, 60, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    assert close(henry(ka), direct, 1e-7)
    low = solve_sphere(0.01, ka, salt.z, salt.w, salt.p)
    assert close(low.M / 0.01, henry(ka), 5e-5)
    assert close(low.c2_motion, -0.75, 1e-4)  # Stokes drag 6 pi eta a U
    henry_rows.append((ka, low.M / 0.01, henry(ka)))
dev = [solve_sphere(v, salt.ka, salt.z, salt.w, salt.p).M / v / henry(salt.ka) - 1
       for v in (0.1, 0.2)]
dev_ratio = dev[1] / dev[0]
assert abs(dev_ratio - 4) < 0.1

# ---- one nonlinear boundary-value problem, not split, by another method


def one_shot(y0, salt):
    ka, z, w, p = salt.ka, salt.z, salt.w, salt.p
    end = 1 + 20 / ka

    def rhs(x, s):
        y, dy, hh, dh, ww, dw = s[:6]
        b = [np.exp(-z[i] * y) for i in range(2)]
        out = [dy, -2 * dy / x - ka**2 * sum(w[i] / z[i] * b[i] for i in range(2)),
               dh, -2 * dh / x + 2 * hh / x**2 + ww / x**2,
               dw, 2 * dw / x - ka**2 * x * dy
               * sum(w[i] * b[i] * s[6 + 2 * i] for i in range(2))]
        for i in range(2):
            f, df = s[6 + 2 * i], s[7 + 2 * i]
            out += [df, -2 * df / x + 2 * f / x**2
                    + dy * (z[i] * df - 2 * p[i] * hh / x)]
        return np.array(out)

    def edges(s, e):
        return np.array([s[0] - y0, e[1] + (ka + 1 / end) * e[0], s[2], s[3],
                         e[4], e[5], s[7], s[9],
                         e[7] + 2 * e[6] / end - 3, e[9] + 2 * e[8] / end - 3])

    x = 1 + (end - 1) * np.linspace(0, 1, 200) ** 2
    guess = np.zeros((10, x.size))
    guess[0] = y0 * np.exp(-ka * (x - 1)) / x
    guess[1] = -guess[0] * (ka + 1 / x)
    guess[6] = guess[8] = x + 0.5 / x**2
    guess[7] = guess[9] = 1 - 1 / x**3
    out = solve_bvp(rhs, edges, x, guess, tol=1e-7, max_nodes=20000)
    assert out.success, out.message
    last = out.y[:, -1]
    return 2 / 3 * (last[3] + 2 * last[2] / end)


M_one_shot = one_shot(y0, salt)
assert close(main.M, M_one_shot, 1e-5)
assert abs(main.M) < abs(main.M_undistorted)
assert main.c2_motion < -0.75  # the charged sphere feels more drag

# ---- dissolved cobalt at the same zeta, and plain salt of equal kappa
cobalt = electrolyte([(1, 1.0, d_k), (2, 0.1, d_co), (-1, 1.2, d_no3)],
                     radius, temp, eps_r, eta)
equal = electrolyte([(1, 1.3, d_k), (-1, 1.3, d_no3)], radius, temp, eps_r, eta)
assert close(cobalt.ka, equal.ka, 1e-12)
with_co, with_equal = run(zeta, cobalt), run(zeta, equal)

# ---- mobile Stern layer carrying as much charge as the diffuse layer
sigma = -salt.eps * salt.volt / radius * main.surface_slope
n_wall = salt.n[0] * np.exp(-salt.z[0] * y0)
delta = abs(sigma) / const.e / (n_wall * radius)
thin = 1e-5  # explicit thin conducting shell reproduces the surface condition
xs = 1 + thin
shell = delta / thin * (1 - xs**-3) / (xs + 0.5 / xs**2)
assert close(shell, 2 * delta, 1e-3)
with_stern = run(zeta, salt, stern=np.array([delta, 0.0]))

for case in (main, with_co, with_equal, with_stern):
    assert close(case.c2_field, case.c2_reciprocal, 1e-6)
    assert close(case.M, case.M_integral, 1e-6)

# ---- dependence on zeta, mobility maximum, grid convergence
scan = [-25.0, -50.0, -100.0, -150.0, -200.0, -250.0]
scan_mob = [run(v, salt).M * salt.unit for v in scan]
assert 0 < int(np.argmax(np.abs(scan_mob))) < len(scan) - 1
peak = minimize_scalar(lambda v: -abs(run(-v, salt).M), bounds=(80, 240),
                       method="bounded", options={"xatol": 0.1})
assert 85 < peak.x < 235
for v in (zeta, -250.0):
    assert close(run(v, salt).M, run(v, salt, nodes=120).M, 1e-6)

# ---- sizes of other neglected effects
wall_field = abs(sigma) / salt.eps
visco = 1e-15 * wall_field**2
ion_cube = (0.6e-9) ** 3
crowd = n_wall * ion_cube
crowd_peak = salt.n[0] * np.exp(peak.x * 1e-3 / salt.volt) * ion_cube
field_ratio = 20e2 * radius / salt.volt
vol_frac = 0.01
counter = 3 * vol_frac * abs(sigma) / (radius * const.e) / salt.n[0]
gap = radius * ((4 * np.pi / 3 / vol_frac) ** (1 / 3) - 2)
hot_t, hot_eps, hot_eta = 313.15, 73.0, 0.65e-3
hot_salt = electrolyte([(1, 1.0, d_k), (-1, 1.0, d_no3)], radius, hot_t, hot_eps,
                       hot_eta, drag_scale=hot_t / temp * eta / hot_eta)
hot = run(zeta, hot_salt)

mu = main.M * salt.unit
smol = y0 * salt.unit
U = "1e-4 cm2/Vs"
print(f"radius {radius*1e9:.0f} nm, zeta {zeta:.0f} mV, KNO3 1.0 mM")
print(f"T {temp:.2f} K, eps_r {eps_r:.1f}, viscosity {eta*1e3:.2f} mPa s")
print(f"D of K+, NO3-, Co2+: {d_k:.1e}, {d_no3:.1e}, {d_co:.1e} cm2/s")
print(f"kT/e {salt.volt*1e3:.3f} mV; reduced zeta {y0:.4f}")
print(f"Debye length {1e9/salt.kappa:.3f} nm; kappa a {salt.ka:.4f}")
print(f"reduced drag p: K+ {salt.p[0]:.4f}, NO3- {salt.p[1]:.4f}")
print(f"mobility unit eps kT/(eta e): {salt.unit:.4f} {U}")
print("Low-potential check, reduced zeta 0.01: kappa a, solver, Henry f")
for row in henry_rows:
    print(f"  {row[0]:6.1f}  {row[1]:.6f}  {row[2]:.6f}")
print(f"deviation from Henry, zeta doubled 0.1 to 0.2: ratio {dev_ratio:.3f}")
print(f"problem 1 force coefficient C2: {main.c2_motion:.6f}")
print(f"problem 2 force coefficient C2: {main.c2_field:.6f}")
print(f"  same from reciprocity: {main.c2_reciprocal:.6f}")
print(f"drag relative to uncharged sphere: {main.c2_motion/-0.75:.5f}")
print(f"reduced mobility M: {main.M:.6f}")
print(f"  from integral {main.M_integral:.6f}; one-shot {M_one_shot:.6f}")
print(f"full mobility: {mu:.4f} {U} = {mu*1e-8:.4e} m2/Vs")
print(f"undistorted ion clouds: {main.M_undistorted*salt.unit:.4f} {U}")
print(f"Henry: {smol*henry(salt.ka):.4f} {U}, f = {henry(salt.ka):.5f}")
print(f"Smoluchowski: {smol:.4f} {U}; Hueckel: {smol*2/3:.4f} {U}")
print(f"apparent zeta by Smoluchowski: {main.M*salt.volt*1e3:.2f} mV")
print(f"apparent zeta by Henry: {main.M/henry(salt.ka)*salt.volt*1e3:.2f} mV")
print(f"Scan: zeta (mV), full mobility, Henry mobility ({U})")
for v, mob in zip(scan, scan_mob):
    lin = v * 1e-3 / salt.volt * henry(salt.ka) * salt.unit
    print(f"  {v:6.0f}  {mob:8.4f}  {lin:8.4f}")
print(f"largest |mobility| {-peak.fun*salt.unit:.4f} {U} at {-peak.x:.0f} mV")
print(f"with 0.1 mM Co(NO3)2: {with_co.M*cobalt.unit:.4f} {U}")
print(f"  kappa a {cobalt.ka:.4f}, reduced drag of Co2+ {cobalt.p[1]:.4f}")
print(f"1.3 mM KNO3, equal kappa: {with_equal.M*equal.unit:.4f} {U}")
print("Neglected effects:")
print(f"diffuse-layer charge: surface {sigma*100:.4f} uC/cm2")
print(f"mobile Stern layer, delta {delta:.4f}: {with_stern.M*salt.unit:.4f} {U}")
print(f"wall field {wall_field*1e-8:.4f} MV/cm; viscosity rise {visco*100:.2f} %")
print("  (rough viscoelectric coefficient 1e-15 m2/V2)")
print(f"ion volume fraction at wall (0.6 nm cubes): {crowd:.5f}")
print(f"  same at the mobility maximum: {crowd_peak:.4f}")
print(f"field 20 V/cm: e E a/kT = {field_ratio:.5f}")
print(f"1 vol% slurry: particle counterions / salt = {counter:.4f}")
print(f"  surface gap on a simple cubic lattice {gap*1e9:.0f} nm")
print(f"at {hot_t:.2f} K, eps_r {hot_eps:.0f}, viscosity {hot_eta*1e3:.2f} mPa s:")
print(f"  mobility {hot.M*hot_salt.unit:.4f} {U}")
print("checks complete")
```

Printed output:

```
radius 50 nm, zeta -70 mV, KNO3 1.0 mM
T 298.15 K, eps_r 78.5, viscosity 0.89 mPa s
D of K+, NO3-, Co2+: 2.0e-05, 1.9e-05, 7.0e-06 cm2/s
kT/e 25.693 mV; reduced zeta -2.7245
Debye length 9.620 nm; kappa a 5.1976
reduced drag p: K+ 0.2578, NO3- 0.2713
mobility unit eps kT/(eta e): 2.0065 1e-4 cm2/Vs
Low-potential check, reduced zeta 0.01: kappa a, solver, Henry f
     0.1  0.667030  0.667030
     1.0  0.684442  0.684443
    10.0  0.835180  0.835181
   100.0  0.972299  0.972299
deviation from Henry, zeta doubled 0.1 to 0.2: ratio 4.000
problem 1 force coefficient C2: -0.759101
problem 2 force coefficient C2: -1.323140
  same from reciprocity: -1.323140
drag relative to uncharged sphere: 1.01213
reduced mobility M: -1.743035
  from integral -1.743035; one-shot -1.743035
full mobility: -3.4974 1e-4 cm2/Vs = -3.4974e-08 m2/Vs
undistorted ion clouds: -4.3113 1e-4 cm2/Vs
Henry: -4.2441 1e-4 cm2/Vs, f = 0.77635
Smoluchowski: -5.4667 1e-4 cm2/Vs; Hueckel: -3.6445 1e-4 cm2/Vs
apparent zeta by Smoluchowski: -44.78 mV
apparent zeta by Henry: -57.68 mV
Scan: zeta (mV), full mobility, Henry mobility (1e-4 cm2/Vs)
     -25   -1.4792   -1.5157
     -50   -2.7471   -3.0315
    -100   -4.1215   -6.0630
    -150   -4.2423   -9.0945
    -200   -4.0488  -12.1260
    -250   -3.9208  -15.1575
largest |mobility| 4.2770 1e-4 cm2/Vs at -131 mV
with 0.1 mM Co(NO3)2: -2.9789 1e-4 cm2/Vs
  kappa a 5.9262, reduced drag of Co2+ 0.7365
1.3 mM KNO3, equal kappa: -3.5554 1e-4 cm2/Vs
Neglected effects:
diffuse-layer charge: surface -0.7631 uC/cm2
mobile Stern layer, delta 0.1037: -3.0966 1e-4 cm2/Vs
wall field 0.1098 MV/cm; viscosity rise 12.05 %
  (rough viscoelectric coefficient 1e-15 m2/V2)
ion volume fraction at wall (0.6 nm cubes): 0.00198
  same at the mobility maximum: 0.0210
field 20 V/cm: e E a/kT = 0.00389
1 vol% slurry: particle counterions / salt = 0.0475
  surface gap on a simple cubic lattice 274 nm
at 313.15 K, eps_r 73, viscosity 0.65 mPa s:
  mobility -4.5456 1e-4 cm2/Vs
checks complete
```
